# Density-Matrix Perturbation Theory from the Differentiated SP2 Recursion: test program

```python
"""
Result under test: differentiating the SP2 purification recursion at a frozen
branch sequence gives matrices Y_n = dX_n/dlambda whose limit is
  P1 = sum_{i occ, a virt} (|i><i|H1|a><a| + h.c.) / (eps_i - eps_a).
Symbols: H0 Hamiltonian (eV), H1 perturbation, lo/hi spectral bounds (eV),
X purified matrix, Y its derivative, nocc number of occupied levels.
Branch True means X -> X^2, False means X -> 2X - X^2.
Model: open chain of sites in a static field; H1 = position (angstrom) per
unit field (V/angstrom), electron charge -e.
"""
from itertools import groupby
import numpy as np
from mpmath import mpf
from scipy import constants


def sp2_response(H0, H1, nocc, lo, hi, shift=(0.0, 0.0)):
    """SP2 with its derivative; shift adds a*I + b*X0 to the starting Y."""
    width, unit = hi - lo, np.eye(len(H0))
    X = (hi * unit - H0) / width
    Y = -H1 / width + shift[0] * unit + shift[1] * X
    history, branches, tail = [(X, Y)], [], 0
    while tail < 4:
        assert len(branches) < 100, "SP2 did not converge"
        X2, XY = X @ X, X @ Y
        anti = XY + XY.T
        if tail or np.trace(X - X2) < 1e-8:
            square = not branches[-1]      # alternate once nearly idempotent
            tail += 1
        else:
            square = bool(np.trace(X) > nocc)
        X, Y = (X2, anti) if square else (2 * X - X2, 2 * Y - anti)
        branches.append(square)
        history.append((X, Y))
    return history, branches


def frozen_matrix(H, branches, lo, hi):
    X = (hi * np.eye(len(H)) - H) / (hi - lo)
    for square in branches:
        X = X @ X if square else 2 * X - X @ X
    return X


def frozen_scalar(energy, branches, lo, hi):
    x = (hi - energy) / (hi - lo)
    for square in branches:
        x = x * x if square else 2 * x - x * x
    return x


def projector(H, nocc):
    vectors = np.linalg.eigh(H)[1][:, :nocc]
    return vectors @ vectors.T


def sum_over_states(H0, H1, nocc):
    eps, V = np.linalg.eigh(H0)
    M = V.T @ H1 @ V
    R = np.zeros_like(M)
    R[:nocc, nocc:] = M[:nocc, nocc:] / (eps[:nocc, None] - eps[None, nocc:])
    return V @ (R + R.T) @ V.T


def slope(func, h):
    """Five-point first derivative at zero."""
    return (8 * (func(h) - func(-h)) - (func(2 * h) - func(-2 * h))) / (12 * h)


def relative_error(A, B):
    return np.max(np.abs(A - B)) / np.max(np.abs(B))


def trace_rule_run(holes, particles, steps):
    """Pure trace rule on levels; holes = 1-x (occupied), particles = x
    (virtual). Returns branches, both sums, and d x_n/d x_0 of every level."""
    y, x = [mpf(v) for v in holes], [mpf(v) for v in particles]
    dy, dx = [mpf(1)] * len(y), [mpf(1)] * len(x)
    branches, sums = [], []
    for _ in range(steps):
        s_o, s_v = sum(y), sum(x)
        square = s_v > s_o
        sums.append((s_o, s_v))
        branches.append(square)
        if square:
            dy = [d * 2 * (1 - v) for d, v in zip(dy, y)]
            dx = [d * 2 * v for d, v in zip(dx, x)]
            y, x = [v * (2 - v) for v in y], [v * v for v in x]
        else:
            dy = [d * 2 * v for d, v in zip(dy, y)]
            dx = [d * 2 * (1 - v) for d, v in zip(dx, x)]
            y, x = [v * v for v in y], [v * (2 - v) for v in x]
    return branches, sums, dy, dx


# ---------------- chain model ----------------
sites, nocc, spacing = 40, 20, 1.5
hop_strong, hop_weak, stagger = -3.0, -2.0, 0.5
lo, hi = -6.0, 7.0
hops = np.where(np.arange(sites - 1) % 2 == 0, hop_strong, hop_weak)
onsite = stagger * (-1.0) ** np.arange(sites)
H0 = np.diag(onsite) + np.diag(hops, 1) + np.diag(hops, -1)
position = spacing * (np.arange(sites) - (sites - 1) / 2)
H1 = np.diag(position)
eps, V = np.linalg.eigh(H0)
assert lo < eps[0] and eps[-1] < hi
history, branches = sp2_response(H0, H1, nocc, lo, hi)
P0, P1 = history[-1]

# Zeroth order: converged SP2 matrix is the projector.
err_P0 = np.max(np.abs(P0 - projector(H0, nocc)))
assert err_P0 < 1e-10

# Derivative recursion against finite differences of the frozen polynomial.
err_recursion = 0.0
for n in (3, 8, len(branches)):
    numeric = slope(lambda f: frozen_matrix(H0 + f * H1, branches[:n], lo, hi),
                    1e-5)
    err_recursion = max(err_recursion, relative_error(history[n][1], numeric))
assert err_recursion < 1e-6

# Kernel in the eigenbasis against scalar divided differences, at every n.
H1_eig = V.T @ H1 @ V
gap_matrix = eps[:, None] - eps[None, :] + np.eye(sites)
err_kernel, kernels, levels = 0.0, [], []
for n, (X, Y) in enumerate(history):
    f = frozen_scalar(eps, branches[:n], lo, hi)
    G = (f[:, None] - f[None, :]) / gap_matrix
    np.fill_diagonal(G, frozen_scalar(eps + 1e-30j, branches[:n],
                                      lo, hi).imag / 1e-30)
    err_kernel = max(err_kernel, np.max(np.abs(V.T @ Y @ V - G * H1_eig)))
    kernels.append(G)
    levels.append(f)
assert err_kernel < 1e-8

# Limit against sum over states, and against the differentiated projector.
P1_sos = sum_over_states(H0, H1, nocc)
err_sos = relative_error(P1, P1_sos)
err_projector = relative_error(
    P1, slope(lambda f: projector(H0 + f * H1, nocc), 1e-5))
assert err_sos < 1e-9 and err_projector < 1e-6

# Degenerate levels in both blocks, full random perturbation, shifted start.
rng = np.random.default_rng(7)
deg_levels = np.array([-3, -3, -3, -1.5, 1, 1, 2, 2.5])
Q = np.linalg.qr(rng.normal(size=(8, 8)))[0]
D0 = Q @ np.diag(deg_levels) @ Q.T
D0 = (D0 + D0.T) / 2
D1 = rng.normal(size=(8, 8))
D1 = D1 + D1.T
deg_reference = slope(lambda f: projector(D0 + f * D1, 4), 1e-4)
deg_plain = sp2_response(D0, D1, 4, -4.0, 3.5)[0][-1][1]
deg_shift = sp2_response(D0, D1, 4, -4.0, 3.5, shift=(0.3, 0.7))[0][-1][1]
err_deg = relative_error(deg_plain, deg_reference)
err_shift = relative_error(deg_shift, deg_plain)
assert err_deg < 1e-7 and err_shift < 1e-9

# Run lengths of the pure trace rule and decay of same-level derivatives.
longest_run, largest_slope, spectra, steps = 0, mpf(0), 20, 60
for _ in range(spectra):
    n_o, n_v = rng.integers(1, 9, size=2)
    mu = rng.uniform(0.2, 0.8)
    holes = 1 - rng.uniform(mu + 0.05, 0.99, size=n_o)
    particles = rng.uniform(0.01, mu - 0.05, size=n_v)
    seq, sums, d_occ, d_virt = trace_rule_run(holes, particles, steps)
    large = [k for k, (s_o, s_v) in enumerate(sums)
             if 16 * int(n_o) * s_o**2 >= 1 or 16 * int(n_v) * s_v**2 >= 1]
    start = large[-1] + 1 if large else 0
    assert start < steps - 10 and max(sums[-1]) < 1e-10
    runs = [len(list(group)) for _, group in groupby(seq[start:])]
    longest_run = max([longest_run] + runs[1:])
    largest_slope = max([largest_slope] + d_occ + d_virt)
assert longest_run <= 2 and largest_slope < 1e-20

# Failure when the only occupied level sits exactly on the lower bound.
edge_steps = 20
edge_slope = trace_rule_run([0], [0.3], edge_steps)[2][0]
inside_slope = trace_rule_run([0.01], [0.3], edge_steps)[2][0]
assert edge_slope > 1e5 and inside_slope < 1e-6

# Polarizability against the second derivative of the band energy.
alpha = -2 * np.trace(P1 @ H1)


def band_energy(field):
    return 2 * np.sum(np.linalg.eigvalsh(H0 + field * H1)[:nocc])


h = 2e-3
alpha_energy = -(16 * (band_energy(h) + band_energy(-h)) - band_energy(2 * h)
                 - band_energy(-2 * h) - 30 * band_energy(0)) / (12 * h * h)
assert abs(alpha / alpha_energy - 1) < 1e-6
coulomb = constants.e / (4 * np.pi * constants.epsilon_0) * 1e10
ho, lu = nocc - 1, nocc
z_hl = abs(H1_eig[ho, lu])
alpha_hl = 4 * z_hl**2 / (eps[lu] - eps[ho])

# ---------------- output ----------------
print(f"sites {sites}, doubly occupied levels {nocc}, spacing {spacing} angstrom")
print(f"hoppings {hop_strong}, {hop_weak} eV; site energies +-{stagger} eV")
print(f"bounds lo, hi: {lo}, {hi} eV; width {hi - lo} eV")
print(f"lowest, highest level: {eps[0]:.4f}, {eps[-1]:.4f} eV")
print(f"HOMO, LUMO, gap: {eps[ho]:.4f}, {eps[lu]:.4f}, {eps[lu]-eps[ho]:.4f} eV")
print(f"1/(eps_HOMO - eps_LUMO): {1 / (eps[ho] - eps[lu]):.6f} 1/eV")
print("n, branch leading to n, x_HOMO, x_LUMO, G_HL (1/eV), G_HH (1/eV)")
for n, (f, G) in enumerate(zip(levels, kernels)):
    name = "start" if n == 0 else ("X^2" if branches[n - 1] else "2X-X^2")
    print(f"{n:2d} {name:7s} {f[ho]:.6f} {f[lu]:.6f} "
          f"{G[ho, lu]:.6f} {G[ho, ho]:.3e}")
print(f"SP2 steps: {len(branches)}")
print(f"max error of P0: {err_P0:.1e}")
print(f"recursion vs finite difference, relative: {err_recursion:.1e}")
print(f"kernel vs divided differences, max: {err_kernel:.1e} angstrom/eV")
print(f"P1 vs sum over states, relative: {err_sos:.1e}")
print(f"P1 vs differentiated projector, relative: {err_projector:.1e}")
print(f"degenerate case vs differentiated projector, relative: {err_deg:.1e}")
print(f"effect of shifted start on limit, relative: {err_shift:.1e}")
print(f"random spectra {spectra}, steps {steps}, longest late run: {longest_run}")
print(f"largest final same-level slope below 1e-20: {largest_slope < 1e-20}")
print(f"slope after {edge_steps} steps, level on bound: {float(edge_slope):.0f}")
print(f"slope after {edge_steps} steps, level inside: {float(inside_slope):.1e}")
print(f"|z_HOMO,LUMO|: {z_hl:.4f} angstrom")
print(f"HOMO-LUMO part of polarizability: {alpha_hl:.4f} e^2 angstrom^2/eV")
print(f"polarizability from P1: {alpha:.4f} e^2 angstrom^2/eV")
print(f"polarizability from energy: {alpha_energy:.4f} e^2 angstrom^2/eV")
print(f"e^2/(4 pi eps0): {coulomb:.4f} eV angstrom")
print(f"polarizability volume: {alpha * coulomb:.2f} angstrom^3")
print("verified")
```

Output:

```
sites 40, doubly occupied levels 20, spacing 1.5 angstrom
hoppings -3.0, -2.0 eV; site energies +-0.5 eV
bounds lo, hi: -6.0, 7.0 eV; width 13.0 eV
lowest, highest level: -5.0111, 5.0111 eV
HOMO, LUMO, gap: -1.1673, 1.1673, 2.3346 eV
1/(eps_HOMO - eps_LUMO): -0.428333 1/eV
n, branch leading to n, x_HOMO, x_LUMO, G_HL (1/eV), G_HH (1/eV)
 0 start   0.628255 0.448668 -0.076923 -7.692e-02
 1 X^2     0.394704 0.201303 -0.082840 -9.665e-02
 2 2X-X^2  0.633617 0.362083 -0.116307 -1.170e-01
 3 X^2     0.401471 0.131104 -0.115807 -1.483e-01
 4 2X-X^2  0.641763 0.245020 -0.169938 -1.775e-01
 5 2X-X^2  0.871666 0.430005 -0.189178 -1.272e-01
 6 X^2     0.759802 0.184904 -0.246248 -2.217e-01
 7 2X-X^2  0.942305 0.335619 -0.259863 -1.065e-01
 8 X^2     0.887939 0.112640 -0.332086 -2.007e-01
 9 X^2     0.788435 0.012688 -0.332278 -3.565e-01
10 2X-X^2  0.955240 0.025215 -0.398360 -1.508e-01
11 2X-X^2  0.997997 0.049794 -0.406147 -1.350e-02
12 X^2     0.995997 0.002479 -0.425556 -2.695e-02
13 2X-X^2  0.999984 0.004953 -0.426205 -2.158e-04
14 X^2     0.999968 0.000025 -0.428309 -4.315e-04
15 2X-X^2  1.000000 0.000049 -0.428312 -2.766e-08
16 X^2     1.000000 0.000000 -0.428333 -5.531e-08
17 2X-X^2  1.000000 0.000000 -0.428333 -2.272e-16
18 X^2     1.000000 0.000000 -0.428333 -4.544e-16
19 2X-X^2  1.000000 0.000000 -0.428333 0.000e+00
20 X^2     1.000000 0.000000 -0.428333 0.000e+00
SP2 steps: 20
max error of P0: 9.4e-16
recursion vs finite difference, relative: 1.3e-10
kernel vs divided differences, max: 3.1e-14 angstrom/eV
P1 vs sum over states, relative: 9.4e-15
P1 vs differentiated projector, relative: 3.7e-10
degenerate case vs differentiated projector, relative: 1.9e-11
effect of shifted start on limit, relative: 1.3e-15
random spectra 20, steps 60, longest late run: 2
largest final same-level slope below 1e-20: True
slope after 20 steps, level on bound: 1048576
slope after 20 steps, level inside: 0.0e+00
|z_HOMO,LUMO|: 3.0779 angstrom
HOMO-LUMO part of polarizability: 16.2316 e^2 angstrom^2/eV
polarizability from P1: 35.5538 e^2 angstrom^2/eV
polarizability from energy: 35.5538 e^2 angstrom^2/eV
e^2/(4 pi eps0): 14.3996 eV angstrom
polarizability volume: 511.96 angstrom^3
verified
```
